\section*{Low-Temperature Shift of the Fermi Level in a Degenerate Parabolic Band}

\section{The decision}

A calculation for an implanted and annealed contact layer needs the position of the Fermi level above the band edge. Three choices are open: use the zero-temperature Fermi energy, add one closed-form thermal term, or solve the full density integral numerically. The choice depends on the ratio of thermal energy to Fermi energy and on the accuracy required. These notes derive the thermal term, the term after it, and hence an estimate of the error made by stopping.

The words need care. The Fermi energy $E_F$ is fixed by the electron density and does not depend on temperature. What moves is the chemical potential $\mu$, which device work calls the Fermi level. The ``correction to the Fermi energy'' is $\mu-E_F$ at fixed density.

\section{Model and state counting}

Atomic units are used in the algebra ($\hbar=e=m_e=1$), and $T$ denotes Boltzmann's constant times temperature, an energy. Energies are measured from the band edge. The band is isotropic and parabolic, $E=k^2/(2m)$, with two spin states. The density $n$ of mobile electrons is uniform and independent of temperature: the anneal has fixed the number of active donors, and the doping is high enough that electrons do not freeze out onto them. The band itself does not change with $T$.

In a periodic box of unit volume, wavevectors lie on a grid with one point per volume $(2\pi)^3$. The number of states with energy below $E$, with $k=\sqrt{2mE}$, is
\begin{equation}
N(E)=2\,\frac{4\pi k^3/3}{(2\pi)^3}=\frac{k^3}{3\pi^2}=\frac{(2mE)^{3/2}}{3\pi^2}.
\end{equation}
Its derivative is the density of states,
\begin{equation}
g(E)=\frac{dN}{dE}=\frac{\sqrt2\,m^{3/2}}{\pi^2}\sqrt E .
\end{equation}
At $T=0$ all states below $E_F$ are filled, so $N(E_F)=n$ and
\begin{equation}
k_F=(3\pi^2n)^{1/3},\qquad E_F=\frac{(3\pi^2n)^{2/3}}{2m}.
\label{eq:EF}
\end{equation}

\section{The density as a thermal average}

At temperature $T$ the chemical potential is fixed by
\begin{equation}
n=\int_0^\infty g(E)f(E)\,dE,\qquad f(E)=\frac{1}{e^{(E-\mu)/T}+1}.
\end{equation}
Integrate by parts with $g=dN/dE$. The boundary term $Nf$ vanishes at $E=0$ because $N(0)=0$, and at infinity because $f$ falls exponentially while $N$ grows as a power. With $x=(E-\mu)/T$,
\begin{equation}
n=\int_{-\mu/T}^{\infty}N(\mu+Tx)\,w(x)\,dx,\qquad
w(x)=-\frac{df}{dx}=\frac{1}{4\cosh^2(x/2)} .
\label{eq:avg}
\end{equation}
The weight $w$ is even, has unit area, and is a few units wide. The density is thus $N$ averaged over an energy window of a few $T$ around $\mu$.

For $T\ll\mu$, expand $N$ about $\mu$. For $|Tx|<\mu/2$ the function is smooth, and a Taylor polynomial of degree five leaves a remainder of order $(Tx)^6$. Outside that range $w<e^{-|x|}$, so both the true integrand and the polynomial contribute exponentially small amounts, less than any power of $T$. The limits of the polynomial integral may therefore be extended to $\pm\infty$. The result is an asymptotic expansion: at a chosen order the error vanishes at a known rate as $T\to0$, but convergence at fixed $T$ is not claimed.

Odd moments of $w$ vanish by symmetry. For the even ones, expand for $x>0$:
\begin{equation}
w(x)=\frac{e^{-x}}{(1+e^{-x})^2}=\sum_{j=1}^\infty(-1)^{j+1}j\,e^{-jx}.
\end{equation}
Since $\int_0^\infty x^{p}e^{-jx}dx=p!/j^{p+1}$, for $p=2,4$
\begin{equation}
M_p=\int_{-\infty}^{\infty}x^pw\,dx=2\,p!\sum_{j=1}^\infty\frac{(-1)^{j+1}}{j^p}
=2\,p!\,(1-2^{1-p})\,\zeta(p).
\end{equation}
The last step subtracts twice the even-$j$ terms from $\zeta(p)=\sum_j j^{-p}$. The zeta values follow from the product $\sin(\pi z)/(\pi z)=\prod_j(1-z^2/j^2)$. The logarithm of the right side is $-\zeta(2)z^2-\zeta(4)z^4/2-\dots$; that of the left is $-\pi^2z^2/6-\pi^4z^4/180-\dots$. Hence $\zeta(2)=\pi^2/6$, $\zeta(4)=\pi^4/90$, and
\begin{equation}
M_2=4\cdot\frac12\cdot\frac{\pi^2}{6}=\frac{\pi^2}{3},\qquad
M_4=48\cdot\frac78\cdot\frac{\pi^4}{90}=\frac{7\pi^4}{15}.
\end{equation}
The Taylor terms are $N''M_2T^2/2$ and $N''''M_4T^4/24$. With $N'=g$,
\begin{equation}
n=N(\mu)+\frac{\pi^2}{6}T^2g'(\mu)+\frac{7\pi^4}{360}T^4g'''(\mu)+O(T^6).
\label{eq:somm}
\end{equation}

\section{Leading shift for any smooth band}

Equation~\eqref{eq:somm} has not yet used the parabolic form. Put $\mu=E_F+\delta$ and expand about $E_F$:
\begin{equation}
n=N(E_F)+g(E_F)\,\delta+\frac{\pi^2}{6}T^2g'(E_F)+O(\delta^2,\,T^2\delta,\,T^4).
\end{equation}
The density is fixed, $n=N(E_F)$, so these terms cancel. Then $\delta$ is of order $T^2$, every omitted term is of order $T^4$, and
\begin{equation}
\mu-E_F=-\frac{\pi^2}{6}\,T^2\,\frac{g'(E_F)}{g(E_F)}+O(T^4).
\label{eq:rule}
\end{equation}

The sign has a simple origin. The occupation lost at an energy $\epsilon$ below $\mu$ equals that gained at $\epsilon$ above it. If $g$ rises with energy, more states gain than lose, and at fixed $\mu$ the density would increase. The chemical potential must fall to restore it. If $g$ decreases with energy, $\mu$ rises.

The borderline case, a constant $g=g_0$ above the band edge, can be solved in closed form. There $n=g_0E_F$ and $\int_0^\infty f\,dE=T\ln(1+e^{\mu/T})$, so
\begin{equation}
\mu=T\ln\!\left(e^{E_F/T}-1\right)=E_F+T\ln\!\left(1-e^{-E_F/T}\right)\simeq E_F-Te^{-E_F/T}.
\end{equation}
There is no power-law shift. What remains is an exponentially small effect of the band edge, of the kind that the expansion drops.

\section{The parabolic band to fourth order}

Write $N=CE^{3/2}$. Then
\begin{equation}
g=\tfrac32CE^{1/2},\quad g'=\tfrac34CE^{-1/2},\quad g''=-\tfrac38CE^{-3/2},\quad g'''=\tfrac9{16}CE^{-5/2}.
\end{equation}
Insert these in \eqref{eq:somm}, set $n=CE_F^{3/2}$, and define $s=T/\mu$:
\begin{equation}
E_F^{3/2}=\mu^{3/2}\left[1+as^2+bs^4+O(s^6)\right],\qquad a=\frac{\pi^2}{8},\quad b=\frac{7\pi^4}{640}.
\end{equation}
Solve for $\mu/E_F$ with $(1+y)^{-2/3}=1-\frac23y+\frac59y^2+\dots$:
\begin{equation}
\frac{\mu}{E_F}=1-\frac23as^2+\left(\frac59a^2-\frac23b\right)s^4+O(s^6).
\label{eq:ins}
\end{equation}
The right side still contains $\mu$ through $s$. Let $t=T/E_F$. To the order needed, $E_F/\mu=1+\frac23at^2$, so
\begin{equation}
s^2=t^2\left(\frac{E_F}{\mu}\right)^2=t^2+\frac43at^4+\dots=t^2+\frac{\pi^2}{6}t^4+\dots,\qquad s^4=t^4+\dots
\end{equation}
The second-order coefficient is $-\frac23a=-\pi^2/12$. The fourth-order coefficient collects three pieces, the first from the difference between $s^2$ and $t^2$:
\begin{equation}
-\frac{\pi^2}{12}\frac{\pi^2}{6}-\frac23\frac{7\pi^4}{640}+\frac59\frac{\pi^4}{64}
=\pi^4\,\frac{-40-21+25}{2880}=-\frac{\pi^4}{80}.
\end{equation}
The result is
\begin{equation}
\mu(T)=E_F\left[1-\frac{\pi^2}{12}\left(\frac{T}{E_F}\right)^2-\frac{\pi^4}{80}\left(\frac{T}{E_F}\right)^4+O\!\left(\frac{T}{E_F}\right)^6\right].
\label{eq:main}
\end{equation}
With \eqref{eq:EF}, the leading shift reads
\begin{equation}
\mu-E_F\simeq-\frac{\pi^2T^2}{12E_F}=-\frac{\pi^2mT^2}{6\,(3\pi^2n)^{2/3}} .
\end{equation}
It grows with the mass and falls with density as $n^{-2/3}$.

A direct numerical solution of the density condition tests both coefficients. At $t=0.02$, the shift divided by $-t^2$ gives 0.82296, against $\pi^2/12=0.82247$; the difference is the fourth-order term, $1.2176\,t^2=0.00049$. Removing the second-order term and dividing by $-t^4$ gives 1.2213, against $\pi^4/80=1.2176$. When $t$ is halved from 0.04 to 0.02, the errors of the two truncated series fall with observed powers 4.01 and 6.04, as the omitted terms require.

\section{Range of use and the opposite limit}

The ratio of the fourth-order to the second-order term is
\begin{equation}
\frac{\pi^4t^4/80}{\pi^2t^2/12}=\frac{3\pi^2}{20}\,t^2 .
\label{eq:ratio}
\end{equation}
This estimates the relative error of the leading shift. The estimate reaches one tenth at $t\simeq0.26$; the actual error, relative to the whole shift, does so slightly earlier, at $t\simeq0.24$.

For $T\gg E_F$ the expansion fails, because the window in \eqref{eq:avg} reaches the band edge. The gas is then classical, with $f\simeq e^{(\mu-E)/T}$. Using $\int_0^\infty\sqrt E\,e^{-E/T}dE=\frac{\sqrt\pi}{2}T^{3/2}$ and $g=\frac32nE_F^{-3/2}\sqrt E$,
\begin{equation}
1=\frac{3\sqrt\pi}{4}\left(\frac{T}{E_F}\right)^{3/2}e^{\mu/T}
\quad\Rightarrow\quad
\mu=T\ln\!\left[\frac{4}{3\sqrt\pi}\left(\frac{E_F}{T}\right)^{3/2}\right].
\end{equation}
Here $\mu$ lies below the band edge. Between the two limits neither formula is reliable, and the density integral can be solved numerically.

\section{Worked example: silicon-implanted GaAs}

Take an annealed n-type layer with active density $n=2\times10^{18}\ \mathrm{cm^{-3}}$, effective mass $m=0.067$ and relative permittivity $\varepsilon=12.9$. These are rough typical values, held fixed as the temperature changes. Since $n=0.002\ \mathrm{nm^{-3}}$,
\begin{equation}
k_F=(3\pi^2\times0.002)^{1/3}\ \mathrm{nm^{-1}}=0.390\ \mathrm{nm^{-1}},
\end{equation}
or $0.0390$ per angstrom. In atomic units this is 0.020626, so $E_F=0.020626^2/(2\times0.067)=0.003175$ hartree, or $0.0864$ eV. The corresponding temperature is 1003 K.

At 77 K, $T=0.006635$ eV and $t=0.0768$. The leading shift is
\begin{equation}
-0.8225\times\frac{(0.006635)^2}{0.08639}\ \mathrm{eV}=-0.000419\ \mathrm{eV}.
\end{equation}
The numerical solution of the same parabolic model gives $-0.000423$ eV ($-1.55\times10^{-5}$ hartree). The leading term is 0.9\,\% too small in magnitude, as \eqref{eq:ratio} predicts.

At 300 K, $T=0.025852$ eV and $t=0.299$. The leading term gives $-0.00636$ eV, the series to fourth order $-0.00721$ eV, and the numerical solution $-0.00734$ eV. Relative to the last, the errors are 13.3\,\% and 1.8\,\%. The estimate \eqref{eq:ratio} also gives 13.3\,\%, but this close agreement is partly accidental: the estimate is relative to the leading term and omits the higher terms, while the error is relative to the whole shift and includes them.

Within this model, then, $E_F$ alone is wrong by about 0.0004 eV at 77 K and 0.007 eV at 300 K. If 0.001 eV is the tolerance, no correction is needed at 77 K, and the leading term suffices at 300 K, where it misses by 0.00098 eV, just inside the limit. The fourth-order term reduces that miss to 0.00013 eV. These conclusions hold for the parabolic model only: at 300 K the nonparabolicity described below changes the shift by about 0.002 eV, more than the tolerance, and the small population of the L valleys alone lowers $\mu$ by 0.0001 eV, enough to carry the miss of the leading term past the limit.

\section{What the real layer changes}

\paragraph{Nonparabolicity.} A better description of this band is $E(1+\alpha E)=k^2/(2m)$, with $\alpha\simeq0.6\ \mathrm{eV^{-1}}$ (rough). The density fixes $k_F$ as before, so the new Fermi energy solves $E(1+\alpha E)=0.08639$ eV, which gives $0.0823$ eV. Let $\gamma=E+\alpha E^2$. Then $N\propto\gamma^{3/2}$, $g\propto\gamma^{1/2}\gamma'$, and
\begin{equation}
\frac{g'}{g}=\frac{\gamma'}{2\gamma}+\frac{\gamma''}{\gamma'}
=\frac{1+2\alpha E}{2E(1+\alpha E)}+\frac{2\alpha}{1+2\alpha E}.
\end{equation}
At the new Fermi energy the terms are 6.36 and 1.09, in all $7.45\ \mathrm{eV^{-1}}$, against $1/(2E_F)=5.79\ \mathrm{eV^{-1}}$ for the parabolic band. Rule \eqref{eq:rule} therefore predicts a shift 29\,\% larger. The numerical solution at 77 K gives $-0.00054$ eV, larger by 28.5\,\%. This far exceeds the fourth-order term at 77 K, so refining the parabolic series there does not refine the answer for the material.

\paragraph{Random donors.} A donor changes an electron's potential energy by $U$ and the local density by $-g(E_F)U$. Away from the donor, Poisson's equation becomes $\nabla^2U=(4\pi g/\varepsilon)U$, so $U=-e^{-r/\lambda}/(\varepsilon r)$ with $\lambda^{-2}=4\pi g(E_F)/\varepsilon$. For independently placed donors of density $n$ the variances add:
\begin{equation}
\sigma^2=n\int U^2\,d^3r=\frac{4\pi n}{\varepsilon^2}\int_0^\infty e^{-2r/\lambda}dr=\frac{2\pi n\lambda}{\varepsilon^2}.
\end{equation}
Here $\lambda=4.5$ nm and $\sigma=0.027$ eV. Averaging the density over a Gaussian distribution of local band edges makes the 77 K shift 10\,\% larger. This figure indicates only the order of magnitude, for two reasons. The average assumes a potential that varies slowly over $1/k_F$, but $k_F\lambda=1.8$. A Gaussian distribution also needs many donors within a screening length, but $4\pi n\lambda^3/3$ is only about 0.8, so the true distribution is skewed, with a tail of deep wells near donors. The same local average taken over randomly placed screened donors gives about 6\,\% instead of 10\,\%.

\paragraph{Exchange.} The unscreened exchange energy of an electron at $k_F$ is
\begin{equation}
-\int_{q<k_F}\!\frac{d^3q}{(2\pi)^3}\frac{4\pi}{\varepsilon|\mathbf k_F-\mathbf q|^2}
=-\frac{k_F}{\pi\varepsilon}\int_0^1x\ln\frac{1+x}{1-x}\,dx=-\frac{k_F}{\pi\varepsilon}.
\end{equation}
The first step does the angular integral and sets $q=k_Fx$. Expanding the logarithm turns the last integral into $\sum_{j\ge0}[1/(2j+1)-1/(2j+3)]=1$. The value is $-0.014$ eV, or 16\,\% of $E_F$ in size. At the band edge, $k=0$, the same integral gives $-2k_F/(\pi\varepsilon)$, twice as much, so measured from the shifted edge the Fermi level rises by 0.014 eV. The temperature dependence matters too. In this unscreened first-order treatment at fixed density, exchange changes the low-temperature thermal shift by about 16\,\%: the shift is smaller when measured from the unshifted edge and larger when measured from the shifted one. Screening, omitted so far, reduces these figures: with the interaction screened statically at the fixed length $\lambda$ found above, the rise measured from the shifted edge drops to about 0.005 eV, and the thermal shift is about 5\,\% smaller from the unshifted edge and 13\,\% larger from the shifted one.

\paragraph{The layer as made.} An active density of a few $10^{18}\ \mathrm{cm^{-3}}$ is towards the upper end of what silicon implantation gives in GaAs. With $a^*=\varepsilon/m$ the donor radius, $n^{1/3}a^*=1.28$, well above the rough value 0.25 at which metallic conduction sets in, so neglecting freeze-out is reasonable. With the L valleys 0.29 eV above the band edge and a total density-of-states mass of 0.56 (both rough), they hold about 0.15\,\% of the density at 300 K if $\mu$ is taken from the parabolic model. The assumption most exposed in practice is that $n$ is known. Activation is incomplete, silicon can also act as an acceptor, and an implanted profile varies with depth, so $E_F$ is a local quantity. If 10\,\% of the active donors are lost, $E_F$ in the parabolic model falls by 0.0059 eV: 14 times the thermal shift at 77 K, and comparable with that at 300 K.

This decides how the result should be used. For the absolute position of the Fermi level at 77 K, the thermal term is worth adding only if the active density is known to better than about 1\,\% (0.7\,\% in the parabolic model, 1.0\,\% with the nonparabolic band) and the larger static corrections are included to matching accuracy: nonparabolicity alone lowers $E_F$ by 0.004 eV, and the exchange estimate is 0.014 eV unscreened and about 0.005 eV with static screening. For the change of the level between two low temperatures in one layer, $E_F$ cancels and the thermal term is the whole effect within the model, which holds the mass fixed. In a real layer the mass can change with temperature. Since $E_F\propto1/m$ at fixed density, a fall of only 0.5\,\% in the mass on warming raises $E_F$ by about 0.0004 eV, comparable with the amount by which the thermal term lowers the level at 77 K. If the mass scaled with the band gap, a rough assumption, it would fall from its zero-temperature value by about 0.75\,\% at 77 K and 6\,\% at 300 K, raising $E_F$ by about 0.0006 and 0.006 eV. Any such change must therefore be included separately. In the parabolic model the thermal term scales as $n^{-2/3}$, so a 10\,\% error in density alters it by about 7\,\%. This is less than the nonparabolic correction, which should then be included through \eqref{eq:rule}. The numerical output lists the inputs and the main results.

\section*{Calculated quantities}
\begin{verbatim}
INPUTS (rough typical values)
active electron density      2.00e+18 cm^-3
effective mass               0.067 m_e
relative permittivity        12.9
nonparabolicity alpha        0.60 1/eV
L valley above band edge     0.29 eV
L density-of-states mass     0.56 m_e (all L valleys)
PARABOLIC MODEL
Fermi wavevector             0.3898 1/nm = 0.03898 1/angstrom
Fermi energy E_F             0.08639 eV = 0.003175 hartree
Fermi temperature            1003 K
AT 77 K
  k_B T                      0.006635 eV
  k_B T / E_F                0.0768
  shift, second order        -0.000419 eV
  shift, to fourth order     -0.000423 eV
  shift, numerical           -0.000423 eV
  chemical potential, num.   0.085971 eV
  error of second order      -0.91 %
  error to fourth order      -0.05 %
  next/leading term          0.87 %
AT 300 K
  k_B T                      0.025852 eV
  k_B T / E_F                0.2992
  shift, second order        -0.006362 eV
  shift, to fourth order     -0.007206 eV
  shift, numerical           -0.007338 eV
  chemical potential, num.   0.079055 eV
  error of second order      -13.30 %
  error to fourth order      -1.81 %
  next/leading term          13.26 %
numerical shift at 77 K      -1.5545e-05 hartree
NEGLECTED EFFECTS
nonparabolic E_F             0.08233 eV
nonparabolic shift, 77 K     -0.000544 eV
  change of the shift        28.5 %
screening length             4.53 nm
k_F times screening length   1.77
rms donor potential          0.0266 eV
mu at T = 0 with disorder    0.08425 eV
shift with disorder, 77 K    -0.000465 eV
  change of the shift        10.0 %
exchange shift at k_F        -0.0138 eV
  size relative to E_F       16.0 %
L-valley share at 300 K      0.150 %
E_F change, 10 % donor loss  -0.00586 eV
  relative to 77 K shift     13.9 times
n^(1/3) a*                   1.28
CHECKS (E_F = 1)
fitted t^2, t^4 coefficients 0.82296, 1.2213
formula values               0.82247, 1.2176
observed error orders        4.01, 6.04
\end{verbatim}
